# Variance of a Two-Level Random Telegraph Current from Its Dwell Times

## Problem

A small transistor is held at fixed voltages. A single defect in its SiO$_2$ layer, close to the silicon, captures an electron from the channel and later releases it, again and again. The current then jumps between two levels, which is called random telegraph noise. In the simplest picture of an n-channel device, the captured negative charge repels channel electrons and lowers the current. A stay in the high level then ends with a capture, and a stay in the low level ends with an emission.

The mean dwell time is $\tau_H=2$ ms in the high level and $\tau_L=8$ ms in the low level. The step between the levels is $\Delta I=1$ nA. What is the variance of the current over a long record?

Take the jumps as instantaneous and the two levels as sharp, and leave out all other noise. The device does not age: the dwell times in each level are independent random values whose distribution stays the same and has a finite mean. Call the low level $I_L$, so that the high level is $I_H=I_L+\Delta I$. The value of $I_L$ is not given. Decide whether it is needed.

## Hints

**Hint 1.** The variance is a time average: the mean of the squared distance between the current and its own mean. What fraction of the time does the current spend in each level?

**Hint 2.** High and low stays alternate, so there are as many of one as of the other. They do not last equally long. Which of these two facts fixes the weights in a time average?

**Hint 3.** Write the mean current as $I_L$ plus some fraction of the step. Then find how far each level lies from that mean. Does $I_L$ survive?

**Hint 4.** Before inserting numbers, ask what the variance must become if the current is almost always in one level. Your formula should agree.

## Solution

### Time fractions

Follow the current through $N$ cycles, each made of one high stay and one low stay. Let the total time in the high level be $T_H$ and that in the low level $T_L$. The fraction of time spent high is

$$
\frac{T_H}{T_H+T_L}=\frac{T_H/N}{T_H/N+T_L/N}.
$$

Here $T_H/N$ is the average of $N$ independent high dwell times. For large $N$ it tends to the mean dwell time $\tau_H$, and likewise $T_L/N$ tends to $\tau_L$. The long-time fraction in the high level, called $p$, is therefore

$$
p=\frac{\tau_H}{\tau_H+\tau_L}=\frac{2}{2+8}=0.2 .
$$

The fraction in the low level is $1-p=0.8$. An incomplete cycle at the end of the record changes nothing in this limit, since its share of the total time tends to zero.

This step used the mean dwell times and nothing else about their distribution.

### Mean current

Each level is weighted with its time fraction:

$$
\langle I\rangle=p\,(I_L+\Delta I)+(1-p)\,I_L=I_L+p\,\Delta I .
$$

The terms $pI_L$ and $(1-p)I_L$ have added up to $I_L$. The mean lies one fifth of the way up the step, near the level where the current spends most of its time. With a baseline chosen as $I_L=5$ nA, for instance, the mean is $5+0.2\times1=5.2$ nA.

### Distances from the mean

For the high level,

$$
I_H-\langle I\rangle=(I_L+\Delta I)-(I_L+p\,\Delta I)=(1-p)\,\Delta I=0.8\ \text{nA},
$$

and for the low level,

$$
I_L-\langle I\rangle=I_L-(I_L+p\,\Delta I)=-p\,\Delta I=-0.2\ \text{nA}.
$$

The baseline has cancelled in both, so $I_L$ is not needed for the variance. The weighted sum of the two distances is $0.2\times0.8-0.8\times0.2=0$, as it must be for distances from a mean.

### Variance

Square each distance, which removes the minus sign, and weight it with its time fraction:

$$
\sigma^2=p\,(1-p)^2\Delta I^2+(1-p)\,p^2\,\Delta I^2 .
$$

Both terms contain the factor $p(1-p)\Delta I^2$. Taking it out leaves

$$
\sigma^2=p(1-p)\,\Delta I^2\,\big[(1-p)+p\big]=p(1-p)\,\Delta I^2 .
$$

Now insert $p=\tau_H/(\tau_H+\tau_L)$ and $1-p=\tau_L/(\tau_H+\tau_L)$:

$$
\boxed{\;\sigma^2=\Delta I^2\,\frac{\tau_H\,\tau_L}{(\tau_H+\tau_L)^2}\;}
$$

The milliseconds cancel between numerator and denominator, and the unit is that of $\Delta I^2$. With the given values,

$$
\sigma^2=(1\ \text{nA})^2\times\frac{2\times8}{(2+8)^2}=\frac{16}{100}\ \text{nA}^2=0.16\ \text{nA}^2 .
$$

The root-mean-square noise is $\sigma=\sqrt{0.16}\ \text{nA}=0.4$ nA.

A second route confirms the algebra. Write $I=I_L+\Delta I\,x$, where $x=1$ in the high level and $x=0$ in the low level. Since $0^2=0$ and $1^2=1$, we have $x^2=x$ at all times, so $\langle x^2\rangle=\langle x\rangle=p$. The variance of $x$ is then $\langle x^2\rangle-\langle x\rangle^2=p-p^2=p(1-p)$, and multiplying the variable by $\Delta I$ multiplies its variance by $\Delta I^2$.

### Reading the result

The two levels contribute unequally:

$$
0.2\times(0.8\ \text{nA})^2=0.128\ \text{nA}^2,\qquad
0.8\times(0.2\ \text{nA})^2=0.032\ \text{nA}^2 .
$$

The high level is occupied for a fifth of the time but supplies four fifths of the variance, because its larger distance from the mean enters squared. The value $\sigma=0.4$ nA is also not a distance at which the current is ever found: the current is either 0.8 nA above the mean or 0.2 nA below it.

Two limits check the formula. If the high stays are very short, $\tau_H\ll\tau_L$, the denominator is close to $\tau_L^2$ and

$$
\sigma^2\approx\Delta I^2\,\frac{\tau_H}{\tau_L}\to0 .
$$

The current is then at the low level almost all the time, and the brief excursions carry little weight. The same happens with the roles exchanged. For the opposite case, complete the square:

$$
p(1-p)=\frac14-\Big(p-\frac12\Big)^2 .
$$

The variance is largest for $p=\tfrac12$, that is, for equal dwell times, where it equals $\Delta I^2/4=0.25\ \text{nA}^2$. This is also the number that results if the levels are weighted by visits instead of by time, since both are visited equally often. For the present dwell times that weighting would be wrong.

### What the result depends on

The shape of the dwell-time distribution does not matter for the long-time variance. This was tested on simulated traces of 400000 cycles. With exponentially distributed dwell times the time-weighted variance was 0.1597 nA$^2$. With dwell times spread uniformly between zero and twice their mean it was 0.1600 nA$^2$. The numerical output lists these values. The shape does decide how long a record must be before the limit is reached. Both tested distributions make very long stays rare. If the dwell times have a slowly falling power-law tail, the mean can still be finite while a single stay fills a large part of the record, and the approach to $\sigma^2$ is then far slower.

Other noise does matter. If a fluctuation $n$ with zero mean is added to the current and is independent of the switching, the variance of the sum is

$$
\big\langle(I-\langle I\rangle+n)^2\big\rangle=\sigma^2+2\,\langle I-\langle I\rangle\rangle\langle n\rangle+\langle n^2\rangle=\sigma^2+\langle n^2\rangle ,
$$

because independence lets the average of the product factorize, and both factors vanish. A measured variance must therefore be reduced by the background variance before it is compared with the boxed formula. The comparison also needs an instrument fast enough to resolve the jumps. If each reading is an average over a window of length $T$, the readings show only the variance $\sigma^2g$ derived in Variation 2 for constant switching rates, which is about 0.11 nA$^2$ for a window of 2 ms. A second active defect would add further levels, and the two-level formula would no longer describe the whole current.

## Variation 1: from the variance back to the dwell times

*The step is known to be 1 nA and the variance is measured as 0.16 nA$^2$. What can be said about the dwell times?*

Solve $p(1-p)=\sigma^2/\Delta I^2=0.16$ for $p$. Written as $p^2-p+0.16=0$, it gives

$$
p=\frac{1\pm\sqrt{1-4\times0.16}}{2}=\frac{1\pm0.6}{2},
$$

so $p=0.2$ or $p=0.8$. The ratio of the dwell times follows from

$$
\frac{\tau_H}{\tau_L}=\frac{p}{1-p}=\frac14\quad\text{or}\quad4 .
$$

The variance thus leaves two things open. It does not say which level is the long-lived one, because the formula is unchanged when $\tau_H$ and $\tau_L$ are exchanged. It also does not give the dwell times themselves, because multiplying both by the same factor leaves $p$ unchanged.

The first ambiguity is removed by the mean current if $I_L$ is known. For $I_L=5$ nA the mean is 5.2 nA when $p=0.2$ and 5.8 nA when $p=0.8$. A simulated trace with exchanged dwell times gave a mean of 5.800 nA and a variance of 0.1600 nA$^2$. The second ambiguity needs information about timing, such as the correlation time found next.

## Variation 2: a record of finite length

*The variance is computed from one record of length $T$, about the mean of that same record. How does the result compare with $\sigma^2$ for $T=20$ ms and $T=320$ ms?*

Now more than the mean dwell times is needed. Assume constant switching rates: $1/\tau_H$ for leaving the high level and $1/\tau_L$ for leaving the low level. The dwell times are then exponentially distributed. Assume also that the record starts at a moment unrelated to the switching, so that the current is high at the start with probability $p$.

**Correlation time.** Let $P(t)$ be the probability of being in the high level. It falls by departures and grows by arrivals:

$$
\frac{dP}{dt}=-\frac{P}{\tau_H}+\frac{1-P}{\tau_L}=\frac1{\tau_L}-\frac{P}{\tau},\qquad \frac1\tau=\frac1{\tau_H}+\frac1{\tau_L}.
$$

The stationary value is $P=\tau/\tau_L=\tau_H/(\tau_H+\tau_L)=p$, as before. The deviation $P-p$ obeys $d(P-p)/dt=-(P-p)/\tau$ and decays as $e^{-t/\tau}$, with

$$
\tau=\frac{\tau_H\tau_L}{\tau_H+\tau_L}=\frac{16}{10}\ \text{ms}=1.6\ \text{ms}.
$$

**Autocovariance.** The product $x(0)x(t)$ equals 1 if the current is high at both times, and 0 otherwise. The current is high at time 0 with probability $p$. Given that, $P(0)=1$ and $P(t)=p+(1-p)e^{-t/\tau}$. Hence

$$
\langle x(0)x(t)\rangle-p^2=p\big[p+(1-p)e^{-t/\tau}\big]-p^2=p(1-p)\,e^{-t/\tau}.
$$

Multiplying by $\Delta I^2$ gives the autocovariance of the current, $C(t)=\sigma^2e^{-|t|/\tau}$. The modulus appears because in a stationary process $C$ depends only on the separation of the two times.

**Fluctuation of the record mean.** Let $\bar I$ be the mean over the record. Its variance is the double time average of $C$. Pairs of times with separation $s$ can be placed along a length $T-s$, in two orders, so

$$
\mathrm{Var}(\bar I)=\frac{1}{T^2}\int_0^T\!\!\int_0^T C(t-t')\,dt\,dt'=\frac{2\sigma^2}{T^2}\int_0^T (T-s)\,e^{-s/\tau}\,ds .
$$

Integration by parts gives $\tau T-\tau^2(1-e^{-T/\tau})$ for the last integral. Therefore $\mathrm{Var}(\bar I)=\sigma^2g$ with

$$
g=\frac{2\tau}{T}\Big[1-\frac{\tau}{T}\big(1-e^{-T/\tau}\big)\Big].
$$

**Average variance of a record.** Let $s_T^2$ be the variance about $\bar I$. The mean squared distance from $\langle I\rangle$ within a record is $s_T^2+(\bar I-\langle I\rangle)^2$, since the cross term averages to zero over the record. Averaging over many records gives $\sigma^2=\langle s_T^2\rangle+\sigma^2g$, or

$$
\langle s_T^2\rangle=\sigma^2(1-g).
$$

For $T=20$ ms, $\tau/T=0.08$ and the exponential is negligible:

$$
g=0.16\times(1-0.08)=0.1472,\qquad \langle s_T^2\rangle=0.16\times0.8528=0.1364\ \text{nA}^2 .
$$

For $T=320$ ms, $\tau/T=0.005$, which gives $g=0.00995$ and $\langle s_T^2\rangle=0.1584$ nA$^2$. Records cut from the simulated exponential trace gave averages of 0.1362 and 0.1582 nA$^2$. The assumption about the start matters for short records: at $T=20$ ms, records that all start in the high level average 0.169 nA$^2$, above $\sigma^2$, and records that all start in the low level average 0.128 nA$^2$.

In the opposite limit $T\ll\tau$, expanding the exponential to third order in $T/\tau$ gives $g\approx1-T/(3\tau)$ and $\langle s_T^2\rangle\approx\sigma^2T/(3\tau)$. Most such records contain no jump at all and show zero variance.

**Scatter of a single record.** A small average shortfall does not make one measurement accurate. If the current is high for a fraction $f$ of the record, then $s_T^2=f(1-f)\Delta I^2$. For a long record $f$ is close to $p$, and to first order a deviation $\delta f$ changes $s_T^2$ by $(1-2p)\Delta I^2\,\delta f$. The standard deviation of $f$ is $\sqrt{p(1-p)g}$, so the scatter is about

$$
|1-2p|\,\Delta I^2\sqrt{p(1-p)\,g}=0.6\times\sqrt{0.16\times0.00995}\ \text{nA}^2=0.0239\ \text{nA}^2
$$

for $T=320$ ms. The simulated records gave 0.0235 nA$^2$. This is about 15% of $\sigma^2$, while the average shortfall is 1% of $\sigma^2$.

For long records $g\approx2\tau/T$, so the shortfall falls as $1/T$. For unequal dwell times, as here, the scatter falls only as $1/\sqrt T$. Reducing the scatter from 15% to 1% takes a record $15^2=225$ times longer, which is $225\times0.32\ \text{s}=72$ s.

The linear estimate has its limits. Exactly, $f(1-f)=p(1-p)+(1-2p)\,\delta f-\delta f^2$, so the neglected term is small only if $|\delta f|$ is small compared with $|1-2p|=0.6$. At $T=20$ ms the standard deviation of $f$ is about 0.15, and for a deviation of this size the neglected term is a quarter of the linear one. The linear estimate would give 0.092 nA$^2$ there, against a simulated 0.0786 nA$^2$. For equal dwell times the factor $1-2p$ vanishes, and the scatter must be found from the second-order term in $\delta f$.

## Computed results

```
mean high dwell time: 2.0 ms
mean low dwell time: 8.0 ms
current step: 1.0 nA
low level (chosen baseline): 5.0 nA
high time fraction: 0.200
low time fraction: 0.800
mean current: 5.200 nA
high level above mean: 0.800 nA
low level below mean: 0.200 nA
variance part from high level: 0.1280 nA^2
variance part from low level: 0.0320 nA^2
variance: 0.1600 nA^2
rms noise: 0.4000 nA
largest variance, equal dwell times: 0.2500 nA^2
cycles in each simulated trace: 400000
simulated mean, exponential dwells: 5.200 nA
simulated variance, exponential dwells: 0.1597 nA^2
simulated variance, uniform dwells: 0.1600 nA^2
simulated mean, exchanged dwell times: 5.800 nA
simulated variance, exchanged times: 0.1600 nA^2
correlation time: 1.600 ms
matrix autocovariance at 1.6 ms: 0.0589 nA^2
record length: 20 ms
  g: 0.14720 (no unit)
  predicted average variance: 0.1364 nA^2
  simulated average variance: 0.1362 nA^2
  simulated scatter of one record: 0.0786 nA^2
record length: 320 ms
  g: 0.00995 (no unit)
  predicted average variance: 0.1584 nA^2
  simulated average variance: 0.1582 nA^2
  simulated scatter of one record: 0.0235 nA^2
linear scatter estimate, 320 ms: 0.0239 nA^2
```
